# The Kohn-Sham total energy from eigenvalues, at and away from self-consistency: verification in Python

```python
# Result under test (Hartree atomic units): for self-consistent Kohn-Sham orbitals
#   E = T_s + E_ext + E_H + E_xc = sum_i f_i eps_i - E_H + E_xc - int n v_xc .
# f_i occupations, eps_i eigenvalues, n density, T_s = sum f_i (1/2) int |grad phi_i|^2,
# E_ext = -Z int n/r, E_H Hartree energy, v_H and v_xc functional derivatives of E_H, E_xc.
# System: neon atom, LDA (Slater exchange + VWN5 correlation), radial equation with
# phi = (u/r) Y_lm, r = exp(x), u = sqrt(r) y(x), sinc basis in x.
# The definition side uses no eigenvalue: spline derivatives, field energy, Gauss-Legendre.
# Off self-consistency: potential from n_in, orbitals give n_out; the formula taken with n_out
# is wrong to first order, taken with n_in (Harris-Foulkes) to second order.
import numpy as np
from scipy.linalg import eigh
from scipy.special import sici
from scipy.interpolate import make_interp_spline
from scipy.constants import physical_constants
from pyscf import gto, dft
from pyscf.dft import libxc
from pyscf.scf import hf as scf_hf

scf_hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
Z, h, npts, x_min, mixing = 10.0, 0.1, 378, -34.0, 0.35
XC, X_ONLY = 'LDA_X,LDA_C_VWN', 'LDA_X,'
names, ang, occ = ['1s', '2s', '2p'], [0, 0, 1], np.array([2.0, 2.0, 6.0])
x = x_min + h * np.arange(npts)
r = np.exp(x)
d = np.arange(npts)[:, None] - np.arange(npts)[None, :]
d_safe = np.where(d == 0, 1, d)
kinetic = np.where(d == 0, np.pi**2 / 6, (-1.0)**np.abs(d) / d_safe**2) / h**2
cumulative = h * (0.5 + sici(np.pi * d)[0] / np.pi)   # sinc indefinite integration
shift = -60.0                                         # below the whole spectrum

def solve(v):
    eps, ys = [], []
    for l, k in ((0, 2), (1, 1)):
        m = kinetic + np.diag(0.5 * (l + 0.5)**2 + r**2 * (v - shift))
        mu, vec = eigh(np.diag(r**2), m, subset_by_index=[npts - k, npts - 1])
        for j in range(k - 1, -1, -1):
            eps.append(shift + 1.0 / mu[j])
            ys.append(vec[:, j] / np.sqrt(h * np.sum(r**2 * vec[:, j]**2)))
    return np.array(eps), np.array(ys)

def density(ys): return occ @ ys**2 / (4 * np.pi * r)
def integrate(f): return h * np.sum(4 * np.pi * r**3 * f)

def v_hartree(n):
    g = 4 * np.pi * r**3 * n
    return cumulative @ g / r + h * np.sum(g / r) - cumulative @ (g / r)

def xc(n, code=XC):
    e, v = libxc.eval_xc(code, np.ascontiguousarray(n), spin=0, deriv=1)[:2]
    return np.ravel(e), np.ravel(v[0])

def v_hxc(n): return v_hartree(n) + xc(n)[1]

def eigenvalue_formula(eps, n):
    e, v = xc(n)
    return occ @ eps - 0.5 * integrate(n * v_hartree(n)) + integrate(n * e) - integrate(n * v)

# second quadrature: 6 Gauss-Legendre points per interval, from x = -32 upward
t_gl, w_gl = np.polynomial.legendre.leggauss(6)
xg = (x[20:-1, None] + 0.5 * h * (t_gl + 1)).ravel()
wg = np.tile(0.5 * h * w_gl, npts - 21)
rg = np.exp(xg)

def field_energy(n):
    anti = make_interp_spline(x, 4 * np.pi * r**3 * n, k=7).antiderivative()
    q, q_end = anti(xg) - anti(x[0]), anti(x[-1]) - anti(x[0])
    return np.sum(wg * q**2 / (2 * rg)) + q_end**2 / (2 * r[-1])

def from_definition(ys):
    t, ng = [], np.zeros_like(rg)
    for y, l, f in zip(ys, ang, occ):
        s = make_interp_spline(x, y, k=7)
        yy, dy = s(xg), s.derivative()(xg)
        t.append(0.5 * np.sum(wg * ((dy + yy / 2)**2 + l * (l + 1) * yy**2)))
        ng += f * yy**2 / (4 * np.pi * rg)
    vol = wg * 4 * np.pi * rg**3
    t = np.array(t)
    parts = (occ @ t, -Z * np.sum(vol * ng / rg), field_energy(density(ys)),
             np.sum(vol * ng * xc(ng)[0]))
    return t, parts

# solver check: hydrogen-like levels
eps_h = solve(-Z / r)[0]
dev_h = np.max(np.abs(eps_h + Z**2 / (2 * np.array([1, 2, 2])**2)))
assert dev_h < 1e-7

# self-consistent field
z1, z2 = 9.7, 2.925
n_start = 2 * z1**3 / np.pi * np.exp(-2 * z1 * r) + 8 * z2**5 * r**2 / (3 * np.pi) * np.exp(-2 * z2 * r)
assert abs(integrate(n_start) - Z) < 1e-9
n_in = n_start.copy()
for iteration in range(1, 301):
    v_s = -Z / r + v_hxc(n_in)
    eps, ys = solve(v_s)
    n = density(ys)
    residual = integrate(np.abs(n - n_in))
    if residual < 1e-10:
        break
    n_in = n_in + mixing * (n - n_in)
assert residual < 1e-10

t_orb, (Ts, Eext, EH_field, Exc_def) = from_definition(ys)
E_def = Ts + Eext + EH_field + Exc_def
e_xc, v_xc = xc(n)
band, n_vH = occ @ eps, integrate(n * v_hartree(n))
Exc, n_vxc = integrate(n * e_xc), integrate(n * v_xc)
E_formula = eigenvalue_formula(eps, n)
vs_orb = h * (ys**2 @ (r**2 * v_s))
assert np.max(np.abs(eps - t_orb - vs_orb)) < 1e-7
assert abs(n_vH - 2 * EH_field) < 1e-7
assert abs(E_formula - E_def) < 1e-7
assert abs(band - E_def) > 10.0

# functional derivatives by central differences
eta, step = n * np.exp(-r), 1e-4
exc_of = lambda m: integrate(m * xc(m)[0])
dH = (field_energy(n + step * eta) - field_energy(n - step * eta)) / (2 * step)
dX = (exc_of(n + step * eta) - exc_of(n - step * eta)) / (2 * step)
dH_v, dX_v = integrate(eta * v_hartree(n)), integrate(eta * v_xc)
assert abs(dH - dH_v) < 1e-6 and abs(dX - dX_v) < 1e-6

# exchange share and virial relation
e_x, v_x = xc(n, X_ONLY)
Ex, n_vx = integrate(n * e_x), integrate(n * v_x)
Ex_explicit = -0.75 * (3 / np.pi)**(1 / 3) * integrate(n**(4 / 3))
assert abs(Ex - Ex_explicit) < 1e-8 and abs(n_vx - 4 * Ex_explicit / 3) < 1e-8
virial = 2 * Ts + Eext + EH_field + 3 * (n_vxc - Exc)
assert abs(virial) < 1e-6

# away from self-consistency
def off_scf(lam):
    m_in = n + lam * (n_start - n)
    v_in = v_hxc(m_in)
    e, y = solve(-Z / r + v_in)
    m_out = density(y)
    parts = from_definition(y)[1]
    ks, naive, harris = sum(parts), eigenvalue_formula(e, m_out), eigenvalue_formula(e, m_in)
    assert abs(parts[0] - (occ @ e - integrate(m_out * (v_in - Z / r)))) < 1e-6
    assert abs(naive - ks - integrate(m_out * (v_in - v_hxc(m_out)))) < 1e-6
    remainder = (parts[2] + parts[3] - field_energy(m_in) - exc_of(m_in)
                 - integrate(v_in * (m_out - m_in)))
    assert abs(ks - harris - remainder) < 1e-6
    assert ks > E_def
    return np.array([naive, harris, ks]) - E_def

lams = (1.0, 0.01, 0.005)
errors = [off_scf(lam) for lam in lams]
ratios = errors[1] / errors[2]
assert abs(ratios[0] - 2) < 0.1 and abs(ratios[1] - 4) < 0.2 and abs(ratios[2] - 4) < 0.2

# Gaussian-basis calculation; tolerances allow for the finite basis and the SCF stopping threshold
basis = [[0, [0.05 * 2.0**k, 1.0]] for k in range(28)] + [[1, [0.05 * 2.0**k, 1.0]] for k in range(19)]
mol = gto.M(atom='Ne 0 0 0', basis={'Ne': basis}, verbose=0)
mf = dft.RKS(mol)
mf.chkfile, mf.xc, mf.conv_tol, mf.small_rho_cutoff = None, XC, 1e-8, 0.0
mf.grids.atom_grid, mf.grids.prune = (300, 50), None
E_gauss = mf.kernel()
dm = mf.make_rdm1()
veff = mf.get_veff(mol, dm)
Ts_gauss = np.sum(dm * mol.intor('int1e_kin'))
assert mf.converged and abs(E_gauss - E_formula) < 1e-4
assert np.max(np.abs(mf.mo_energy[:3] - eps)) < 5e-4
assert max(abs(Ts_gauss - Ts), abs(veff.ecoul - n_vH / 2), abs(veff.exc - Exc)) < 1e-3

print(f"Z = {Z:.0f}, grid points = {npts}, step in ln r = {h}")
print(f"r_min = {r[0]:.2e} bohr, r_max = {r[-1]:.2f} bohr")
print(f"Slater orbital exponents of start density = {z1}, {z2} 1/bohr, mixing = {mixing}")
print(f"hydrogen-like test, max deviation = {dev_h:.1e} Eh")
print(f"SCF iterations = {iteration}, residual = {residual:.1e} electrons")
print(f"electron number = {integrate(n):.8f}")
for a, f, e, t, v in zip(names, occ, eps, t_orb, vs_orb):
    print(f"{a}: f = {f:.0f}, eps = {e:.6f}, t = {t:.6f}, <v_s> = {v:.6f}, f*eps = {f*e:.6f} Eh")
for label, val in [("T_s (definition)", Ts), ("E_ext (definition)", Eext),
                   ("E_H (field energy)", EH_field), ("E_xc (definition)", Exc_def),
                   ("E (definition)", E_def), ("sum f eps", band), ("int n v_H", n_vH),
                   ("E_H = half int n v_H", n_vH / 2), ("E_xc (grid)", Exc),
                   ("int n v_xc", n_vxc), ("E_xc - int n v_xc", Exc - n_vxc),
                   ("int n v_s", occ @ vs_orb), ("total correction", E_formula - band),
                   ("E (eigenvalue formula)", E_formula), ("E_x", Ex), ("int n v_x", n_vx),
                   ("-E_x/3", -Ex / 3), ("E_c", Exc - Ex), ("int n v_c", n_vxc - n_vx),
                   ("E_c - int n v_c", Exc - Ex - n_vxc + n_vx),
                   ("3 int n (v_xc - eps_xc)", 3 * (n_vxc - Exc))]:
    print(f"{label} = {val:.6f} Eh")
print(f"formula - definition = {E_formula - E_def:.1e} Eh")
print(f"E = {E_formula * EV:.3f} eV, sum f eps = {band * EV:.3f} eV")
print(f"sum f eps / E = {band / E_formula:.4f}")
print(f"virial residual = {virial:.1e} Eh")
print(f"eta = n exp(-r), difference step = {step:.0e}")
print(f"dE_H: difference {dH:.6f}, int v_H eta {dH_v:.6f} Eh")
print(f"dE_xc: difference {dX:.6f}, int v_xc eta {dX_v:.6f} Eh")
for lam, err in zip(lams, errors):
    print(f"lambda = {lam}: error n_out formula {err[0]:.4e}, Harris-Foulkes {err[1]:.4e}, KS[out] {err[2]:.4e} Eh")
print(f"error ratios on halving lambda = {ratios[0]:.3f}, {ratios[1]:.3f}, {ratios[2]:.3f}")
print(f"Gaussian basis 28s19p, exponents 0.05*2^k 1/bohr^2, functions = {mol.nao}")
print(f"Gaussian E = {E_gauss:.6f} Eh, minus radial = {E_gauss - E_formula:.1e} Eh")
print("Gaussian eps 1s, 2s, 2p = " + ", ".join(f"{e:.5f}" for e in mf.mo_energy[:3]) + " Eh")
print(f"Gaussian T_s = {Ts_gauss:.5f}, E_H = {veff.ecoul:.5f}, E_xc = {veff.exc:.5f} Eh")
print("all assertions hold")
```

Running it gives:

```
Z = 10, grid points = 378, step in ln r = 0.1
r_min = 1.71e-15 bohr, r_max = 40.45 bohr
Slater orbital exponents of start density = 9.7, 2.925 1/bohr, mixing = 0.35
hydrogen-like test, max deviation = 1.8e-12 Eh
SCF iterations = 54, residual = 9.4e-11 electrons
electron number = 10.00000000
1s: f = 2, eps = -30.305855, t = 45.721051, <v_s> = -76.026906, f*eps = -60.611709 Eh
2s: f = 2, eps = -1.322809, t = 5.211119, <v_s> = -6.533928, f*eps = -2.645617 Eh
2p: f = 6, eps = -0.498034, t = 4.312388, <v_s> = -4.810422, f*eps = -2.988205 Eh
T_s (definition) = 127.738667 Eh
E_ext (definition) = -309.988206 Eh
E_H (field energy) = 65.726488 Eh
E_xc (definition) = -11.710430 Eh
E (definition) = -128.233481 Eh
sum f eps = -66.245531 Eh
int n v_H = 131.452977 Eh
E_H = half int n v_H = 65.726488 Eh
E_xc (grid) = -11.710430 Eh
int n v_xc = -15.448968 Eh
E_xc - int n v_xc = 3.738538 Eh
int n v_s = -193.984198 Eh
total correction = -61.987950 Eh
E (eigenvalue formula) = -128.233481 Eh
E_x = -10.967049 Eh
int n v_x = -14.622732 Eh
-E_x/3 = 3.655683 Eh
E_c = -0.743381 Eh
int n v_c = -0.826236 Eh
E_c - int n v_c = 0.082855 Eh
3 int n (v_xc - eps_xc) = -11.215615 Eh
formula - definition = 1.9e-10 Eh
E = -3489.411 eV, sum f eps = -1802.633 eV
sum f eps / E = 0.5166
virial residual = -4.7e-10 Eh
eta = n exp(-r), difference step = 1e-04
dE_H: difference 82.500925, int v_H eta 82.500925 Eh
dE_xc: difference -10.731272, int v_xc eta -10.731272 Eh
lambda = 1.0: error n_out formula 9.1481e+00, Harris-Foulkes -2.0121e-01, KS[out] 3.4900e-01 Eh
lambda = 0.01: error n_out formula 8.2248e-02, Harris-Foulkes -2.0343e-05, KS[out] 2.4790e-05 Eh
lambda = 0.005: error n_out formula 4.1101e-02, Harris-Foulkes -5.0843e-06, KS[out] 6.1859e-06 Eh
error ratios on halving lambda = 2.001, 4.001, 4.007
Gaussian basis 28s19p, exponents 0.05*2^k 1/bohr^2, functions = 85
Gaussian E = -128.233481 Eh, minus radial = 6.4e-07 Eh
Gaussian eps 1s, 2s, 2p = -30.30586, -1.32281, -0.49804 Eh
Gaussian T_s = 127.73869, E_H = 65.72651, E_xc = -11.71043 Eh
all assertions hold
```
